# Appendix: Trap signatures and concentrations from deep-level transients

## Model data

Two hole traps in p-type Si stand for FeB pairs and interstitial Fe (Fe$_i$). Their parameters are assumed:

| Assumed parameter | FeB | Fe$_i$ |
|---|---|---|
| emission enthalpy $\Delta H$ (eV) | 0.10 | 0.40 |
| capture barrier $E_b$ (eV) | 0.01 | 0.04 |
| entropy $\Delta S/k$ | 0.5 | 1.5 |
| $\sigma_\infty$ (cm²) | 10⁻¹⁵ | 10⁻¹⁵ |

Hole emission to the valence-band edge $E_v$ costs the free energy $\Delta G=\Delta H-T\Delta S$, with the degeneracy factor included in $\Delta S$. The capture cross section is $\sigma(T)=\sigma_\infty\exp(-E_b/kT)$. The isotropic hole mass is assumed to be $m=$ 0.8 $m_e$.

After a filling pulse, emission at rate $e_p$ gives $C(t)=C_R-\Delta C\exp(-e_pt)$. The boxcar signal is

$$S=C(t_2)-C(t_1)=\Delta C\,[\exp(-e_pt_1)-\exp(-e_pt_2)].$$

It vanishes at $e_p=0$ and $e_p\to\infty$ and is positive between. Its one stationary point is therefore the maximum:

$$e_p=\frac{\ln(t_2/t_1)}{t_2-t_1}.$$

With $\Delta C$ constant across the peak and $e_p$ rising with $T$, this is the rate at the peak temperature. The slow window ($t_1=$ 50 ms, $t_2=$ 100 ms) sets $e_s=$ 13.9 s⁻¹; the fast one (0.5 ms, 1 ms) sets $e_f=$ 1390 s⁻¹. The emission law (2) below then places the peaks at

| Peak | FeB | Fe$_i$ |
|---|---|---|
| $T_s$ (K) | 61.16 | 209.8 |
| $T_f$ (K) | 76.39 | 253.9 |

## Wrong attempt

**This attempt is wrong.** It writes, with thermal velocity $v$ and valence-band density of states $N_v$,

$$\ln e_p=\ln(\sigma vN_v)-\frac{E}{kT} \tag{1}$$

and takes the first term as constant. The two peaks then give

$$E'=\frac{k\ln(e_f/e_s)}{1/T_s-1/T_f},\qquad \sigma'=\frac{e_s\exp(E'/kT_s)}{v(T_s)N_v(T_s)}.$$

The attempt concludes that FeB lies at $E_v+$ 0.122 eV with capture cross section 1.53 × 10⁻¹⁴ cm², and Fe$_i$ at $E_v+$ 0.480 eV with 4.03 × 10⁻¹⁴ cm².

## Symptom

Put $E'$ and $\sigma'$ back into $\sigma' vN_v\exp(-E'/kT)$, with $vN_v$ evaluated at each temperature. At $T_s$ the result is $e_s$, but at $T_f$ it is $e_f(T_f/T_s)^2$. For Fe$_i$ this is 2030 s⁻¹ instead of 1390 s⁻¹. The signature contradicts a peak from which it was obtained.

## Faulty line

The fault is the constant first term in (1). Since $v\propto T^{1/2}$ and $N_v\propto T^{3/2}$, that term contains $2\ln T$. Reading $\sigma'$ as the capture cross section also ignores $\Delta S$ and $E_b$.

## Mended derivation

In equilibrium a trap population half filled with holes has $E_F-E_v=\Delta G$ and $e_p=\sigma vp$. For a nondegenerate band, $p=N_v\exp[-(E_F-E_v)/kT]$, so $e_p=\sigma vN_v\exp(-\Delta G/kT)$. With $v=\sqrt{3kT/m}$ and $N_v=2(2\pi mkT/h^2)^{3/2}$,

$$e_p=\gamma T^2\sigma_a\exp\left(-\frac{E_a}{kT}\right),\qquad \gamma=\frac{2\sqrt3\,(2\pi)^{3/2}mk^2}{h^3}, \tag{2}$$

$$E_a=\Delta H+E_b,\qquad \sigma_a=\sigma_\infty\exp(\Delta S/k).$$

Thus $\ln(e_p/T^2)$ against $1/T$ has slope $-E_a/k$ and intercept $\ln(\gamma\sigma_a)$. The peaks return $E_a=$ 0.110 eV for FeB and 0.440 eV for Fe$_i$, with $\sigma_a=$ 1.65 × 10⁻¹⁵ cm² and 4.48 × 10⁻¹⁵ cm².

For the concentration, take a one-sided junction with uniform, fully ionised acceptors, $N_T\ll N_A$, and depletion widths $W_R$ under reverse bias and $W_P$ during the pulse. The trap level crosses the Fermi level at a distance $\lambda$ inside the depletion edge, where the band bending equals $\Delta G-(E_F-E_v)$:

$$\lambda=\sqrt{\frac{2\varepsilon[\Delta G-(E_F-E_v)]}{q^2N_A}}.$$

A pulse that fills all traps beyond $W_P-\lambda$ leaves those between $W_P-\lambda$ and $W_R-\lambda$ to emit. Their holes reduce the negative space charge. At fixed total band bending $q\psi$, where $\psi=(q/\varepsilon)\int_0^W xN(x)\,dx$ and $N$ is the net density of negative charges, the first-order widening $\delta W$ obeys

$$N_AW_R\,\delta W=\tfrac12N_T[(W_R-\lambda)^2-(W_P-\lambda)^2].$$

Since $C\propto1/W$, $\Delta C/C_R=\delta W/W_R$, and

$$N_T=2N_A\frac{\Delta C}{C_R}\,\frac{W_R^2}{(W_R-\lambda)^2-(W_P-\lambda)^2}. \tag{3}$$

Here $\Delta C$ is the full transient amplitude. For $t_2=2t_1$ the boxcar peak is $\Delta C/4$, so $\Delta C=4S$.

## Size of the error

Inserting (2) into the wrong slope and intercept gives

$$E'=E_a+2kT_m,\quad \frac{\sigma'}{\sigma_a}=\exp\left(\frac{2T_m}{T_s}\right),\quad T_m=\frac{\ln(T_f/T_s)}{1/T_s-1/T_f}.$$

| Error | FeB | Fe$_i$ |
|---|---|---|
| $E'-E_a$ (meV) | 11.8 | 39.7 |
| $\sigma'/\sigma_a$ | 9.31 | 9.00 |
| $\sigma'/\sigma(T_s)$ | 102 | 368 |

For Fe$_i$ in the slow window, assume $N_A=$ 10¹⁵ cm⁻³, $\psi=$ 5.6 V under reverse bias and 0.6 V during the pulse, and a peak $S/C_R=$ 0.0005. The compiled static dielectric constant of Si, 11.7 (300 K, Ioffe Institute), is assumed at $T_s$ too. With $p=N_A$ in the neutral region, $\lambda=$ 0.515 µm and (3) gives $N_T=$ 6.30 × 10¹² cm⁻³. Using $E'$ in place of $\Delta G$ raises $\lambda$ to 0.636 µm and $N_T$ to 6.95 × 10¹² cm⁻³, an excess of 10.4 %.